**Window-flux solver for vapour diffusion above a periodic mask**

The program solves $\ell q+Tq=1$ in the windows and $q=0$ on the mask, where $q$ is the surface flux divided by $Dc_0$, $\ell=D/k$, and $T$ is the inverse Fourier Dirichlet-to-Neumann operator for a layer of height $H$. It asserts agreement with a numerically integrated Fourier mode, a dense full-surface solution, the conformal solution for absorbing stripes, and a three-dimensional finite-volume calculation within 3% on its finer grid. It also asserts the eigenvalue limits, the conjugate-gradient error bound for the first ten steps, the bounds on the added diffusion length $L$, and the independence of $L$ and the flux pattern from $H$ when a thick layer is doubled. For the 320 µm example cell, $L$ is 300 µm and the mean growth rates in the three windows are 6.30, 6.36 and 8.09 µm/h, against 1 µm/h without a mask. The finite-uptake solution takes 13 iterations on all three grids, while the perfect sink takes 37, 51 and 70. After two iterations from zero the total flux balances to rounding, although the largest local error is still 7.7% of the peak flux. The output also sizes several neglected effects, including the mean free path, surface migration and weak uptake by the mask.

## Program and output

```python
"""Vapour diffusion above a periodic mask, reduced to fluxes in the windows.

Result under test: with q = (flux into surface)/(D c0), the 3D Laplace problem
in a layer of height H is equivalent to
    ell*q + T q = 1 in the windows,   q = 0 on the mask,
where T multiplies the Fourier mode G by tanh(G H)/G (by H for G = 0).
T is the inverse of the Dirichlet-to-Neumann operator, G*coth(G H).
Symbols: D diffusivity, k uptake velocity in windows, ell = D/k,
c0 concentration at the top, s = surface concentration / c0, f = open fraction,
L = 1/mean(q) - H = extra diffusion length caused by the patterned surface.
Lengths are in micrometres unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp


def conjugate_gradient(apply, rhs, start=None, tol=1e-11, max_steps=10000):
    x = np.zeros_like(rhs) if start is None else start.copy()
    r = rhs - apply(x)
    d = r.copy()
    rr = np.vdot(r, r)
    limit = tol**2 * np.vdot(rhs, rhs)
    steps = 0
    while rr > limit and steps < max_steps:
        ad = apply(d)
        a = rr / np.vdot(d, ad)
        x += a * d
        r -= a * ad
        new = np.vdot(r, r)
        d = r + (new / rr) * d
        rr = new
        steps += 1
    return x, steps


def inverse_dtn_symbol(shape, period, height):
    ny, nx = shape
    gy = 2 * np.pi * np.fft.fftfreq(ny, period / ny)
    gx = 2 * np.pi * np.fft.rfftfreq(nx, period / nx)
    g = np.hypot(gy[:, None], gx[None, :])
    safe = np.where(g > 0, g, 1.0)
    return np.where(g > 0, np.tanh(safe * height) / safe, height)


def apply_symbol(symbol, field):
    return np.fft.irfft2(symbol * np.fft.rfft2(field), s=field.shape)


def window_operator(mask, period, height, ell):
    symbol = inverse_dtn_symbol(mask.shape, period, height)
    return lambda q: ell * q + mask * apply_symbol(symbol, q)


def solve_windows(mask, period, height, ell, **options):
    op = window_operator(mask, period, height, ell)
    return conjugate_gradient(op, mask.astype(float), **options)


def surface_concentration(q, period, height):
    return 1 - apply_symbol(inverse_dtn_symbol(q.shape, period, height), q)


def flux_imbalance(q, mask, period, height, ell):
    s = surface_concentration(q, period, height)
    supply = (1 - s.mean()) / height
    uptake = (mask * s).mean() / ell
    return abs(uptake / supply - 1)


def example_windows(n, period):
    x = (np.arange(n) + 0.5) * period / n
    X, Y = np.meshgrid(x, x)

    def box(x1, x2, y1, y2):
        return (X > x1) & (X < x2) & (Y > y1) & (Y < y2)
    ell_shape = box(40, 160, 40, 80) | box(40, 80, 80, 160)
    pad = box(200, 280, 60, 120)
    square = box(220, 260, 220, 260)
    return [ell_shape, pad, square]


def window_means(q, windows):
    return np.array([q[w].mean() for w in windows])


def finite_volume_3d(windows, period, height, ell):
    """Direct 3D cell-centred solution; returns q averaged over each window."""
    mask = sum(windows).astype(float)
    n = mask.shape[0]
    h = period / n
    nz = int(round(height / h))
    sink = mask * h / (h / 2 + ell)

    def laplace(c):
        out = 4 * c
        for axis in (1, 2):
            out -= np.roll(c, 1, axis) + np.roll(c, -1, axis)
        dz = c[1:] - c[:-1]
        out[1:] += dz
        out[:-1] -= dz
        out[-1] += 2 * c[-1]
        out[0] += sink * c[0]
        return out
    rhs = np.zeros((nz, n, n))
    rhs[-1] = 2.0
    c, _ = conjugate_gradient(laplace, rhs, tol=1e-8)
    return window_means(mask * c[0] / (h / 2 + ell), windows)


# ---------- inputs of the example (rough typical values) ----------
period = 320.0
H = 3000.0
D_cm2 = 2.5
k_cm = 1000.0
ell = D_cm2 / k_cm * 1e4
temperature = 900.0
pressure_torr = 760.0
rate_unmasked = 1.0           # um/h on a wafer without mask
volume_per_ga = 0.045e-27     # m^3 of crystal per gallium atom
G1 = 2 * np.pi / period

# ---------- one Fourier mode integrated from the top to the surface ----------
layer = 100.0
ode = solve_ivp(lambda z, y: [y[1], G1**2 * y[0]], (layer, 0), [0, -1],
                rtol=1e-10, atol=1e-12)
mode_flux = -ode.y[1, -1] / ode.y[0, -1]
mode_formula = G1 / np.tanh(G1 * layer)
assert abs(mode_flux / mode_formula - 1) < 1e-7

# ---------- full-surface equation, dense, against window equation ----------
n_small = 32
small = sum(example_windows(n_small, period)).astype(float)
symbol = inverse_dtn_symbol(small.shape, period, H)
units = np.eye(n_small**2).reshape(-1, n_small, n_small)
transformed = np.fft.rfft2(units)
T_dense = np.fft.irfft2(symbol * transformed, s=small.shape)
T_dense = T_dense.reshape(n_small**2, -1)
dtn = np.fft.irfft2(transformed / symbol, s=small.shape)
dtn = dtn.reshape(n_small**2, -1)
s_dense = np.linalg.solve(dtn + np.diag(small.ravel() / ell),
                          np.full(n_small**2, 1 / H))
q_small, _ = solve_windows(small, period, H, ell)
dense_error = np.max(np.abs(s_dense * small.ravel() / ell - q_small.ravel()))
dense_error /= q_small.max()
assert dense_error < 1e-7

# ---------- spectrum of the window operator ----------
inside = np.flatnonzero(small.ravel())
block = T_dense[np.ix_(inside, inside)]
eig = np.linalg.eigvalsh((block + block.T) / 2 + ell * np.eye(len(inside)))
band_top = ell + 1 / G1
assert eig[0] >= ell and eig[-2] <= band_top * (1 + 1e-10)
assert eig[-1] > band_top

# ---------- convergence bound with one outlying eigenvalue ----------
kappa = band_top / ell
rho = (np.sqrt(kappa) - 1) / (np.sqrt(kappa) + 1)
mask64 = sum(example_windows(64, period)).astype(float)
op64 = window_operator(mask64, period, H, ell)
q64, _ = solve_windows(mask64, period, H, ell, tol=1e-13)
norm0 = np.sqrt(np.vdot(q64, op64(q64)))
for steps in range(1, 11):
    trial, _ = solve_windows(mask64, period, H, ell, max_steps=steps)
    err = trial - q64
    assert np.sqrt(np.vdot(err, op64(err))) <= 2 * rho**(steps - 1) * norm0

# ---------- perfectly absorbing stripes against conformal mapping ----------
width = 0.25
stripe_L = []
for n in (1024, 2048):
    x = (np.arange(n) + 0.5) / n - 0.5
    stripe = (np.abs(x) < width / 2).astype(float)[None, :]
    q_stripe, _ = solve_windows(stripe, 1.0, 2.0, 0.0)
    stripe_L.append(1 / q_stripe.mean() - 2.0)
L_extrapolated = 2 * stripe_L[1] - stripe_L[0]
edge = np.sin(np.pi * width / 2)
L_conformal = np.log(1 / edge) / np.pi
assert abs(L_extrapolated / L_conformal - 1) < 1e-3
core = np.abs(x) < 0.8 * width / 2
profile = np.cos(np.pi * x[core])
profile /= np.sqrt(edge**2 - np.sin(np.pi * x[core])**2)
stripe_error = np.max(np.abs(q_stripe[0, core] / q_stripe.mean() / profile - 1))
assert stripe_error < 0.01

# ---------- same mask by a direct 3D solution in a thin layer ----------
thin = 160.0
w128 = example_windows(128, period)
q_thin, _ = solve_windows(sum(w128).astype(float), period, thin, ell)
thin_means = window_means(q_thin, w128)
fv_errors = []
for n in (32, 64):
    fv = finite_volume_3d(example_windows(n, period), period, thin, ell)
    fv_errors.append(np.max(np.abs(fv / thin_means - 1)))
assert fv_errors[1] < fv_errors[0] and fv_errors[1] < 0.03

# ---------- the worked example on three grids ----------
q_reference = 1 / (H + ell)
means, counts, sink_counts, maxima = [], [], [], []
for n in (64, 128, 256):
    windows = example_windows(n, period)
    mask = sum(windows).astype(float)
    q, steps = solve_windows(mask, period, H, ell)
    means.append(window_means(q, windows) / q_reference)
    maxima.append(q.max() / q_reference)
    counts.append(steps)
    sink_counts.append(solve_windows(mask, period, H, 0.0)[1])
change1 = np.max(np.abs(means[1] / means[0] - 1))
change2 = np.max(np.abs(means[2] / means[1] - 1))
assert change2 < change1 and change2 < 0.01
assert max(counts) - min(counts) <= 2
assert sink_counts[2] > 1.3 * sink_counts[0]

f = mask.mean()
L = 1 / q.mean() - H
fluctuation = inverse_dtn_symbol(mask.shape, period, H)
fluctuation[0, 0] = 0
L_low = ell / f
L_high = L_low + (mask * apply_symbol(fluctuation, mask)).mean() / f**2
assert L_low < L < L_high

# ---------- doubling the layer leaves L and the pattern unchanged ----------
q_tall, _ = solve_windows(mask, period, 2 * H, ell)
pattern_change = np.max(np.abs(q_tall / q_tall.mean() - q / q.mean()))
pattern_change /= np.max(q / q.mean())
assert pattern_change < 1e-7
assert abs(1 / q_tall.mean() - 2 * H - L) < 1e-4

# ---------- what the flux balance does and does not reveal ----------
early, _ = solve_windows(mask, period, H, ell, max_steps=2)
early_balance = flux_imbalance(early, mask, period, H, ell)
early_error = np.max(np.abs(early - q)) / q.max()
only_square = windows[2] * q
warm, _ = solve_windows(mask, period, H, ell, max_steps=2, start=only_square)
warm_balance = flux_imbalance(warm, mask, period, H, ell)
warm_end, _ = solve_windows(mask, period, H, ell, start=only_square)
final_balance = flux_imbalance(warm_end, mask, period, H, ell)
assert early_balance < 1e-9 and early_error > 1e-3
assert warm_balance > 1e-6 and final_balance < 1e-8

# ---------- slower uptake evens out the windows ----------
spreads = []
for trial_ell in (5.0, ell, 250.0):
    trial, _ = solve_windows(mask, period, H, trial_ell)
    m = window_means(trial, windows)
    spreads.append(m[2] / m[1])
assert spreads[0] > spreads[1] > spreads[2] > 1

# ---------- sizes of neglected effects ----------
D_si = D_cm2 * 1e-4
mass = 85 * const.atomic_mass
speed = np.sqrt(8 * const.k * temperature / (np.pi * mass))
free_path = 3 * D_si / speed * 1e6
ratio = 4 * k_cm * 1e-2 / speed
sticking = ratio / (1 + ratio / 2)
ga_flux = rate_unmasked * 1e-6 / 3600 / volume_per_ga
c0 = ga_flux * (H + ell) * 1e-6 / D_si
ga_torr = c0 * const.k * temperature / const.torr
fraction = ga_torr / pressure_torr
gas_speed = 0.3               # m/s at the top of the layer
shear_ratio = gas_speed / (H * 1e-6) / (D_si * (G1 * 1e6)**2)
gas_drop = 500.0              # K across the layer
near_drop = gas_drop / H / G1
D_change = 1.7 * near_drop / temperature
s = surface_concentration(q, period, H)
mask_uptake = 1e-3            # uptake velocity of mask / that of window
diverted = mask_uptake * s[mask == 0].sum() / s[mask == 1].sum()


def widen(w):
    wide = np.zeros_like(w)
    for dy in (-1, 0, 1):
        for dx in (-1, 0, 1):
            wide |= np.roll(np.roll(w, dy, 0), dx, 1)
    return wide


wide_windows = [widen(w) for w in windows]
q_wide, _ = solve_windows(sum(wide_windows).astype(float), period, H, ell)
rim_means = np.array([q_wide[v].sum() / w.sum()
                      for v, w in zip(wide_windows, windows)]) / q_reference
rim_change = rim_means / means[2] - 1

# ---------- printed results ----------
print(f"Period {period:.0f} um, layer height H {H/1000:.1f} mm")
print(f"D {D_cm2:.2f} cm2/s, k {k_cm:.0f} cm/s, ell = D/k {ell:.1f} um")
print(f"Temperature {temperature:.0f} K, pressure {pressure_torr:.0f} Torr")
print(f"Unmasked growth rate {rate_unmasked:.2f} um/h")
print(f"Crystal volume per Ga atom {volume_per_ga*1e27:.3f} nm3")
print(f"Open fraction f {f:.5f}, 1/f {1/f:.3f}")
print(f"Mode test, G=2pi/p, H=100 um: integrated {mode_flux:.6f} 1/um")
print(f"  formula G coth(GH) {mode_formula:.6f} 1/um")
print(f"Dense full-surface vs window solution: {dense_error:.1e} relative")
print(f"Window spectrum (32x32 grid): lowest {eig[0]:.2f} um")
print(f"  second highest {eig[-2]:.2f} um, highest {eig[-1]:.1f} um")
print(f"  band limit ell+p/(2pi) {band_top:.2f} um")
print(f"kappa {kappa:.3f}, convergence factor rho {rho:.3f}")
print(f"Stripe w/p {width:.2f}: L/p extrapolated {L_extrapolated:.6f}")
print(f"  conformal L/p {L_conformal:.6f}")
print(f"  largest local flux error, inner 80% {100*stripe_error:.3f} %")
print(f"3D finite volumes, H={thin:.0f} um, largest window-mean difference:")
print(f"  10 um cells {100*fv_errors[0]:.2f} %, 5 um {100*fv_errors[1]:.2f} %")
for n, m, steps, sink in zip((64, 128, 256), means, counts, sink_counts):
    print(f"Grid {n}: mean growth L-shape, pad, square (um/h) "
          f"{m[0]*rate_unmasked:.3f} {m[1]*rate_unmasked:.3f} "
          f"{m[2]*rate_unmasked:.3f}")
    print(f"  iterations: finite k {steps}, perfect sink {sink}")
print(f"Largest mean change 64-128 {100*change1:.3f} %, "
      f"128-256 {100*change2:.3f} %")
pad_q = q[windows[1]] / q_reference * rate_unmasked
print(f"Pad: lowest {pad_q.min():.2f} um/h, highest {pad_q.max():.2f} um/h")
print(f"Highest local rate: grid 128 {maxima[1]*rate_unmasked:.2f} um/h, "
      f"grid 256 {maxima[2]*rate_unmasked:.2f} um/h")
print(f"Area-weighted window mean {q.mean()/f/q_reference:.3f} x unmasked")
print(f"Total flux / unmasked total flux {q.mean()/q_reference:.4f}")
print(f"L {L:.2f} um; bounds {L_low:.2f} and {L_high:.2f} um")
print(f"Pattern change on doubling H {pattern_change:.1e} relative")
print(f"Zero start, 2 steps: flux imbalance {early_balance:.1e}")
print(f"  largest local flux error {100*early_error:.2f} % of peak")
print(f"Square-only start, 2 steps: flux imbalance {warm_balance:.1e}")
print(f"  at convergence {final_balance:.1e}")
print(f"Square/pad mean rate: ell=5 um {spreads[0]:.3f}, "
      f"{ell:.0f} um {spreads[1]:.3f}, 250 um {spreads[2]:.3f}")
print(f"Transport mean free path {free_path:.2f} um, "
      f"/40 um window {100*free_path/40:.1f} %")
print(f"Sticking probability implied by k {sticking:.3f}")
print(f"Ga species at top {ga_torr:.2e} Torr, mole fraction {fraction:.1e}")
print(f"Gas speed {gas_speed:.1f} m/s: shear/diffusion {shear_ratio:.1e}")
print(f"Gas drop {gas_drop:.0f} K: {near_drop:.1f} K within p/(2pi), "
      f"D change {100*D_change:.1f} %")
print(f"Mask uptake ratio {mask_uptake:.0e}: mask/window uptake "
      f"{100*diverted:.2f} %")
print(f"Migration from a {period/256:.2f} um rim, change of mean rate:")
print(f"  L-shape {100*rim_change[0]:.2f} %, pad {100*rim_change[1]:.2f} %, "
      f"square {100*rim_change[2]:.2f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Period 320 um, layer height H 3.0 mm
D 2.50 cm2/s, k 1000 cm/s, ell = D/k 25.0 um
Temperature 900 K, pressure 760 Torr
Unmasked growth rate 1.00 um/h
Crystal volume per Ga atom 0.045 nm3
Open fraction f 0.14062, 1/f 7.111
Mode test, G=2pi/p, H=100 um: integrated 0.020424 1/um
  formula G coth(GH) 0.020424 1/um
Dense full-surface vs window solution: 1.2e-10 relative
Window spectrum (32x32 grid): lowest 27.49 um
  second highest 52.55 um, highest 465.3 um
  band limit ell+p/(2pi) 75.93 um
kappa 3.037, convergence factor rho 0.271
Stripe w/p 0.25: L/p extrapolated 0.305752
  conformal L/p 0.305752
  largest local flux error, inner 80% 0.236 %
3D finite volumes, H=160 um, largest window-mean difference:
  10 um cells 3.80 %, 5 um 1.22 %
Grid 64: mean growth L-shape, pad, square (um/h) 6.301 6.356 8.075
  iterations: finite k 13, perfect sink 37
Grid 128: mean growth L-shape, pad, square (um/h) 6.301 6.356 8.087
  iterations: finite k 13, perfect sink 51
Grid 256: mean growth L-shape, pad, square (um/h) 6.301 6.356 8.091
  iterations: finite k 13, perfect sink 70
Largest mean change 64-128 0.144 %, 128-256 0.048 %
Pad: lowest 5.38 um/h, highest 8.97 um/h
Highest local rate: grid 128 9.73 um/h, grid 256 10.02 um/h
Area-weighted window mean 6.519 x unmasked
Total flux / unmasked total flux 0.9167
L 299.94 um; bounds 177.78 and 305.32 um
Pattern change on doubling H 4.8e-12 relative
Zero start, 2 steps: flux imbalance 4.0e-14
  largest local flux error 7.72 % of peak
Square-only start, 2 steps: flux imbalance 4.1e-04
  at convergence 4.7e-15
Square/pad mean rate: ell=5 um 1.518, 25 um 1.273, 250 um 1.043
Transport mean free path 1.58 um, /40 um window 4.0 %
Sticking probability implied by k 0.081
Ga species at top 6.96e-03 Torr, mole fraction 9.2e-06
Gas speed 0.3 m/s: shear/diffusion 1.0e-03
Gas drop 500 K: 8.5 K within p/(2pi), D change 1.6 %
Mask uptake ratio 1e-03: mask/window uptake 1.10 %
Migration from a 1.25 um rim, change of mean rate:
  L-shape 0.00 %, pad 0.03 %, square 4.67 %
ALL CHECKS PASSED
```
